# Radiation length of lead from the complete-screening bremsstrahlung spectrum

An electron of energy $E\gg mc^2$ radiates a photon of energy $k=yE$ in the field of a neutral atom. Work at tree level for the photon emission, with $y$ fixed between 0 and 1.

In atomic units $mc=1/\alpha$ and the classical electron radius is $r_e=\alpha^2$. In parts (a) to (c), scale these units so that momenta are in $mc$, energies in $mc^2$ and lengths in $\alpha$ bohr. Then $\hbar=m=c=1$ and $r_e=\alpha$. The atom is static, with potential energy of magnitude $4\pi\alpha Z(1-F)/q^2$ in momentum space, where $F(q)$ is the form factor per electron.

## (a) Emission during one kick

**Question.** The atom gives a transverse momentum $\mathbf q$ to the electron–photon system. Find the spin-averaged emission probability and the cross section differential in $y$, $\mathbf k_\perp$ and $\mathbf q$.

**Answer.** With couplings removed, the amplitude is

$$M=\bar u(p')\left[\frac{\not\epsilon(\not p'+\not k+1)\gamma^0}{2p'\cdot k}-\frac{\gamma^0(\not p-\not k+1)\not\epsilon}{2p\cdot k}\right]u(p).$$

Each propagator numerator equals $\sum u\bar u$ plus $\gamma^0$ times an energy mismatch of order $1/E$. That remainder is negligible at leading order. Small-angle scattering preserves spin, so $\bar u\gamma^0u\simeq2E_i$, where $E_i$ is the energy of the electron being scattered: $E$ in the first term, $(1-y)E$ in the second.

Take the photon direction as axis. The electron's transverse momentum at the emission vertex is $\mathbf t_0=-\mathbf k_\perp/y$ if it emits before the kick, and $\mathbf t_1=\mathbf q-\mathbf k_\perp/y$ if after. Define $\mathbf P_i=-y\mathbf t_i$, so $\mathbf P_0=\mathbf k_\perp$ and $\mathbf P_1=\mathbf k_\perp-y\mathbf q$. Since $2p\cdot k\simeq k(1+t^2)/E_e$ for an electron of energy $E_e$,

$$2p\cdot k=\frac{D_0}{y},\qquad 2p'\cdot k=\frac{D_1}{y(1-y)},\qquad D_i=P_i^2+y^2 .$$

Hence $M=2Ey(1-y)(V_1/D_1-V_0/D_0)$, where $V=\bar u'\not\epsilon u$ is the emission vertex. Inserting two-component spinors, the leading $\sigma_z$ terms cancel because $\sigma_z$ anticommutes with $\boldsymbol\sigma\cdot\boldsymbol\epsilon$. What remains is

$$V=-\frac{(2-y)\,\boldsymbol\epsilon\cdot\mathbf t-iy\sigma_z(\boldsymbol\epsilon\times\mathbf t)_z-y\sigma_z\boldsymbol\sigma\cdot\boldsymbol\epsilon}{\sqrt{1-y}} .$$

The last term flips the spin and does not interfere with the others in the spin sum. The two polarizations give $(2-y)^2+y^2=2[1+(1-y)^2]$ for the terms quadratic in $\mathbf t$, and $2y^2$ for the flip. Therefore

$$\tfrac12\sum|M|^2=8E^2(1-y)\left\{[1+(1-y)^2]\left|\frac{\mathbf P_1}{D_1}-\frac{\mathbf P_0}{D_0}\right|^2+y^4\left(\frac1{D_1}-\frac1{D_0}\right)^2\right\}.$$

The golden rule supplies $(4\pi\alpha)^3Z^2(1-F)^2/q^4$ from the couplings and $2\pi/[(2\pi)^6\,8E\,E'k]$ from flux and phase space, with $E'=(1-y)E$ and $dk=E\,dy$. Calling the curly bracket $\{\cdots\}$,

$$\frac{d\sigma}{dy\,d^2k_\perp d^2q}=\frac{Z^2\alpha^3(1-F)^2}{4\pi^2E^2y(1-y)q^4}\,\tfrac12\sum|M|^2=\frac{2Z^2\alpha^3(1-F)^2}{\pi^2yq^4}\{\cdots\}.$$

## (b) The spectrum from the nucleus

**Question.** Integrate over $\mathbf k_\perp$ and $\mathbf q$. Neglect the longitudinal momentum transfer (complete screening), and assume atomic momenta far below $mc$.

**Answer.** Put $\mathbf k_\perp=y\mathbf u$, $d_0=u^2+1$ and $d_1=|\mathbf u-\mathbf q|^2+1$. The integrated bracket is $(2-2y+y^2)I_1+y^2I_2$, where

$$I_1=\int d^2u\left|\frac{\mathbf u-\mathbf q}{d_1}-\frac{\mathbf u}{d_0}\right|^2,\qquad I_2=\int d^2u\left(\frac1{d_1}-\frac1{d_0}\right)^2 .$$

We need $\int d^2u/d_i^2=\pi$ and, by Feynman's parametrization,

$$\int\frac{d^2u}{d_0d_1}=\pi J,\qquad J=\int_0^1\frac{dx}{1+sq^2},\quad s=x(1-x).$$

In $I_1$, use $u^2=d_0-1$, $|\mathbf u-\mathbf q|^2=d_1-1$ and $2\mathbf u\cdot(\mathbf u-\mathbf q)=d_0+d_1-2-q^2$. The terms $1/d_0$ and $1/d_1$ cancel in the integrand, leaving

$$I_1=\pi[(2+q^2)J-2]=\pi q^2\!\int_0^1\!\frac{1-2s}{1+sq^2}dx,\qquad I_2=2\pi(1-J)=\pi q^2\!\int_0^1\!\frac{2s}{1+sq^2}dx .$$

With $d^2q=2\pi q\,dq$ and $4\alpha^3=4\alpha r_e^2$,

$$k\frac{d\sigma}{dk}=4\alpha r_e^2Z^2[(2-2y+y^2)T_1+y^2T_2],\qquad T_i=\int_0^\infty\frac{dq}{q}(1-F)^2\frac{I_i}{\pi q^2}.$$

Split the $q$ integral at $\lambda$, between atomic momenta and 1. Below $\lambda$ the kernels have their $q=0$ values; above it $F=0$, and

$$\int_\lambda^\infty\frac{dq}{q(1+sq^2)}\simeq-\ln\lambda-\tfrac12\ln s .$$

Let $\Lambda=\int_0^1(1-F)^2dq/q$. From $\int_0^1 s\,dx=1/6$, $\int_0^1\ln s\,dx=-2$ and $\int_0^1 s\ln s\,dx=-5/18$,

$$T_1=\tfrac23\Lambda+\tfrac{13}{18},\qquad T_2=\tfrac13\Lambda+\tfrac5{18}.$$

The constants contribute $\tfrac{13}9(1-y)+y^2=(\tfrac43-\tfrac43y+y^2)+\tfrac19(1-y)$. With $L=1+\Lambda$,

$$k\frac{d\sigma}{dk}=4\alpha r_e^2Z^2\left[\left(\tfrac43-\tfrac43y+y^2\right)L+\tfrac19(1-y)\right].$$

## (c) Atomic electrons and the Coulomb correction

**Question.** Include collisions that excite or ionize the atom. Then correct the nuclear term for repeated Coulomb exchange.

**Answer.** For inelastic collisions, closure over atomic final states replaces $Z^2(1-F)^2$ by $ZS(q)$, with $S$ the incoherent scattering function per electron. Target recoil, exchange and radiation by the struck electron are neglected. The integrals of (b) then give $L'=1+\int_0^1S\,dq/q$ and an added $Z(1-y)/9$.

For repeated exchange, use transverse position. Each term of the amplitude in (a) has the form $\psi(\mathbf u-\mathbf q)-\psi(\mathbf u)$, with $\psi\propto\mathbf u/d_0$ or $1/d_0$. Its Fourier transform in $\mathbf u$ is $\tilde\psi(\boldsymbol\rho)(e^{i\mathbf q\cdot\boldsymbol\rho}-1)$, so $\boldsymbol\rho$ is the displacement between the points where the kick acts in the two orderings. Since $\psi$ varies over $u\sim1$, $\rho$ is of order 1, far below the atomic size. Emission thus displaces the electron by $\boldsymbol\rho$ from the parent's position, and the amplitudes for scattering after and before emission differ by the Coulomb phase

$$\Phi=2a\ln\frac{|\mathbf b|}{|\mathbf b-\boldsymbol\rho|},\qquad a=\alpha Z .$$

One exchange gives $\int d^2b\,\Phi^2$, with $\Phi$ screened at atomic distances. Momenta $q\rho\ll1$ contribute $4\pi a^2\rho^2\int(1-F)^2dq/q$ to it, which is the logarithmic term. All exchanges replace $\Phi^2$ by $|1-e^{i\Phi}|^2=2-2\cos\Phi$. The change

$$K=\int d^2b\,(2-2\cos\Phi-\Phi^2)$$

converges at $b\sim\rho$, well inside the atom, so screening can be ignored to leading order in $\rho$ over the atomic size. For lead the neglected term is small but visible: with Molière's fit to the screened potential, $f$ below drops by about 3%, from 0.332 to 0.322, which lowers $X_0$ in (e) by 0.3%.

Treat plane vectors as complex numbers and set $w=b/(b-\rho)$, so $d^2b=\rho^2d^2w/|w-1|^4$. With $|w|=e^t$, $\Phi=2at$. The angular integral of $|w-1|^{-4}$ is $2\pi(1+|w|^2)/|1-|w|^2|^3$, and the halves $t<0$ and $t>0$ are equal:

$$K=\pi\rho^2\int_0^\infty\frac{\cosh t}{\sinh^3t}\,[2-2\cos2at-4a^2t^2]\,dt .$$

Integrate by parts twice, using $-\tfrac12\sinh^{-2}t$ and then $-(\coth t-1)$ as antiderivatives. The boundary terms vanish, and

$$K=-4\pi a^2\rho^2\int_0^\infty(\coth t-1)(1-\cos2at)\,dt .$$

Expanding $\coth t-1=2\sum_{n\ge1}e^{-2nt}$, each term gives $1/n-n/(n^2+a^2)$, so

$$K=-4\pi a^2\rho^2f,\qquad f=\sum_{n=1}^\infty\frac{a^2}{n(n^2+a^2)} .$$

Since $K\propto\rho^2$, like the logarithmic term, the effect is $L\to L-f$ at every $y$:

$$k\frac{d\sigma}{dk}=4\alpha r_e^2\left\{\left(\tfrac43-\tfrac43y+y^2\right)[Z^2(L-f)+ZL']+\tfrac19(1-y)(Z^2+Z)\right\}.$$

## (d) Size of the logarithms

**Question.** Estimate $L$ and $L'$ in the Thomas–Fermi model. Compare with Tsai's choices for $Z\ge5$, $L=\ln(184.15Z^{-1/3})$ and $L'=\ln(1194Z^{-2/3})$.

**Answer.** Return to unscaled atomic units. The potential energy is $-Z\chi/r_{\rm phys}$, the local Fermi momentum obeys $p_F^2/2=Z\chi/r_{\rm phys}$, and the density is $p_F^3/3\pi^2$. Poisson's equation with $r_{\rm phys}=Rr$ becomes $\chi''=\chi^{3/2}/\sqrt r$ if $R=\tfrac12(3\pi/4)^{2/3}Z^{-1/3}$.

Here $F$ is the electron average of $\sin(qr)/(qr)$, and $F^2$ is the same average over the distance $r_{12}$ of two independently chosen points. Because

$$\frac1z\left(1-\frac{\sin z}{z}\right)=\frac{1-\cos z}{z}+\frac{d}{dz}\frac{\sin z}{z},$$

its integral from 0 to large $X$ is $\ln X+\gamma-1$, with $\gamma$ Euler's constant. Writing $(1-F)^2=2(1-F)-(1-F^2)$, with upper limit $R/\alpha$ in units of $1/R$,

$$L=\ln\frac R\alpha+\gamma+2\langle\ln r\rangle-\langle\ln r_{12}\rangle .$$

The numerical solution gives $\langle\ln r\rangle=0.5679$ and $\langle\ln r_{12}\rangle=1.3031$, hence a constant of 182.8, within 1% of 184.15. This is the limit of large $R/\alpha$. For lead, where $R/\alpha=28$, the tail $F\propto q^{-3/2}$ still counts: $1+\int_0^1(1-F)^2dq/q$ gives an effective constant of 184.8, and the full kernels of (b) give 184.1.

For $S$, a kick is blocked where Fermi spheres displaced by $q$ overlap. The unblocked fraction is $(3v-v^3)/2$ for $v=q/2p_F<1$, and 1 above. Integrating over $dv/v$ up to $v=1/(2\alpha p_F)$, taken to be above 1, gives $\tfrac43-\ln(2\alpha p_F)$, so

$$L'=\tfrac73-\ln(2\alpha)-\langle\ln p_F\rangle .$$

With $\langle\ln p_F\rangle=\tfrac23\ln Z-0.7041$, the constant is 1429. This model does not reproduce 1194, which is therefore kept as part of Tsai's convention and not as a derived number.

## (e) Energy integral and lead

**Question.** Find the mean radiative energy loss per unit mass thickness $X$, identify Tsai's radiation length, and evaluate it for lead ($Z=82$, $A=207.2$ g/mol). When does the result fail?

**Answer.** There are $N_A/A$ atoms per unit mass, so radiation alone gives

$$-\frac{dE}{dX}=\frac{N_A}{A}\int k\,d\sigma=E\,\frac{N_A}{A}\int_0^1k\frac{d\sigma}{dk}\,dy\equiv\frac{E}{X_{\rm loss}} .$$

Since $\int_0^1(\tfrac43-\tfrac43y+y^2)dy=\tfrac43-\tfrac23+\tfrac13=1$ and $\int_0^1\tfrac19(1-y)dy=\tfrac1{18}$,

$$\frac1{X_{\rm loss}}=\frac{4\alpha r_e^2N_A}{A}\left\{Z^2(L-f)+ZL'+\frac{Z^2+Z}{18}\right\}.$$

Tsai's radiation length is defined without the last term:

$$\frac1{X_0}=\frac{4\alpha r_e^2N_A}{A}\{Z^2(L-f)+ZL'\}.$$

It is thus close to, but not equal to, the length given by the full energy integral.

For lead, $a=0.5984$, $f=0.3316$, $L=3.7468$ and $L'=4.1473$. The bracket is

$$25193.8-2229.8+340.1\simeq23304 .$$

Multiplying by $4\alpha r_e^2=2.31787\times10^{-11}$ Å$^2$ gives $5.4016\times10^{-7}$ Å$^2$, or $5.4016\times10^{-23}$ cm$^2$. Then

$$X_0=\frac{207.2\ \text{g/mol}}{N_A\times5.4016\times10^{-23}\ \text{cm}^2}=6.37\ \text{g/cm}^2 .$$

The omitted term adds 378.1 to the bracket and gives $X_{\rm loss}=6.27$ g/cm$^2$, 1.6% below $X_0$. Without the Coulomb correction $X_0$ would be 5.81 g/cm$^2$; without the atomic-electron term, 6.46 g/cm$^2$. Replacing only 1194 by 1429 moves $X_0$ from 6.370 to 6.366 g/cm$^2$, so the disagreement over 1194 hardly matters for lead. Using both Thomas–Fermi constants gives 6.38 g/cm$^2$; the same model integrated with the full kernels of (b), without the split at $\lambda$, gives 6.37 g/cm$^2$.

Complete screening requires the longitudinal momentum transfer to be far below the inverse atomic size. For a small kick, in the scaled units, it is $\tfrac12(1+t^2)(1/E'-1/E)=y(1+t^2)/[2E(1-y)]$; its smallest value is $y/[2E(1-y)]$. It stays of that order for $t\sim1$ and grows as $t^2$ at larger angles. At $E=10^{10}$ eV and $y=0.5$ this smallest value and $\hbar/R$, times $c$, are 13 eV and $1.8\times10^4$ eV. The condition fails near $y=1$, in an interval that shrinks as $1/E$, and at low $E$ it fails over much of the spectrum. For lead, keeping the longitudinal transfer lowers the one-exchange nuclear energy integral by about 0.25% at 10 GeV, 1.6% at 1 GeV and 8% at 100 MeV. In lead the innermost electrons have momenta of order $mc$ ($a=0.6$ in the nonrelativistic estimate, 0.94 rms for the Dirac 1s state), so the separation of scales used in (b) is poor for them. Effects of the surrounding medium on emission are not included, and they set an upper limit on $E$ in a solid. In the example above the formation length, $\hbar$ over the longitudinal transfer, is about 150 Å, some forty interatomic spacings in lead. Multiple scattering over this length suppresses emission for $y$ below about $E/(E+E_{\rm LPM})$, with $E_{\rm LPM}\approx4$ TeV in lead: $y<0.002$ at 10 GeV, but $y<0.2$ at 1 TeV.

The numerical check tests the emission formula against the full Dirac trace, and the integrals against direct quadrature.

## Computed values

```
Dirac trace / emission formula, largest deviation: 1.4e-05
test atom: logarithm L = 7.40776
test atom: energy integral minus L = 0.05554
1/18 = 0.05556
Thomas-Fermi <ln r> = 0.5679, <ln r12> = 1.3031
Thomas-Fermi elastic constant (Tsai 184.15): 182.78
Thomas-Fermi <ln pF> without Z^(2/3) = -0.7041
Thomas-Fermi electron constant (Tsai 1194): 1429
lead: Z = 82, A = 207.2 g/mol
alpha = 0.00729735, a = alpha Z = 0.59838
classical electron radius = 2.817940e-05 angstrom
4 alpha r_e^2 = 2.31787e-11 angstrom^2
L = 3.7468, L' = 4.1473
f from series = 0.33162, from plane integral = 0.33162
Z^2 L = 25193.8, Z^2 f = 2229.8
Z^2 (L-f) = 22963.9, Z L' = 340.1
bracket of Tsai's formula = 23304.0
dropped term (Z^2+Z)/18 = 378.1
energy-weighted cross section, Tsai = 5.40157e-07 angstrom^2
energy-weighted cross section, full = 5.48921e-07 angstrom^2
X0 (Tsai) = 6.3697 g/cm^2
X_loss (full energy integral) = 6.2680 g/cm^2
X_loss below X0 by 1.60 percent
X0 without Coulomb correction = 5.8134 g/cm^2
X0 without atomic-electron term = 6.4640 g/cm^2
X0 with Thomas-Fermi electron constant only = 6.3657 g/cm^2
X0 with both Thomas-Fermi constants = 6.3794 g/cm^2
lead k dsigma/dk at y = 0.0: 7.3774e-07 angstrom^2
lead k dsigma/dk at y = 0.5: 5.0391e-07 angstrom^2
lead k dsigma/dk at y = 1.0: 5.4016e-07 angstrom^2
Thomas-Fermi length of lead = 0.10784 angstrom
electron energy = 1.0e+10 eV, y = 0.5
longitudinal momentum transfer times c = 13.06 eV
hbar c / Thomas-Fermi length = 18298 eV
```
